# The condition α+β=1/ε and gap narrowing in molecular crystals: two derivations: a program that tests the result

```python
# Screened range-separated hybrid: Fock kernel [alpha + beta erf(gamma r)]/r.
# Under test: (i) tail (alpha+beta)/r matches screened 1/(eps r) of a polarizable lattice;
# (ii) going from alpha+beta=1 to 1/eps narrows the HOMO-LUMO gap by c*D, c = 1-1/eps,
# D = kH-kL+vH-vL, k_i = sum_j (ij|w|ji), v_i = <i|v_x^w|i>, w = erf(gamma r)/r,
# D -> 2 gamma/sqrt(pi) for small gamma; (iii) comparison with lattice polarization 2P.
# Atomic units inside; output in eV and angstrom.
import numpy as np
from scipy import constants as sc, fft
from scipy.special import erf, erfc, spherical_jn
from scipy.integrate import quad
from scipy.optimize import brentq
from pyscf import gto, dft, ao2mo
from pyscf.scf import hf
from pyscf.dft import libxc
hf.MUTE_CHKFILE = True
HA = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e10
pi, SP = np.pi, np.sqrt(np.pi)
def out(label, val, unit='', nd=3):
    print(f"{label}: {val:.{nd}f} {unit}")

def lr_lda(kf, g):
    """long-range LDA exchange: energy per electron and potential for one spin"""
    x = np.asarray(kf / g, float); y = np.maximum(x, 0.1); e = np.exp(-y * y)
    G = 4 / (3 * y) * (SP * erf(y) + (1 / y - 0.5 / y**3) * e - 1.5 / y + 0.5 / y**3)
    T = 2 / 3 * (y * y + np.expm1(-y * y)) / y**4
    s = np.minimum(x, 0.1)**2
    G = np.where(x < 0.1, 1 - s / 9 + s**2 / 60 - s**3 / 420, G)
    T = np.where(x < 0.1, 1 / 3 - s / 9 + s**2 / 36 - s**3 / 180, T)
    ex = -3 * kf / (4 * pi)
    return ex * G, ex * (G + T)

# uniform gas: closed forms against exchange-hole and self-energy quadrature
for kf, g in [(1.0, 0.3), (0.4, 0.8), (0.05, 0.9), (2.0, 0.05)]:
    hole = lambda r: -kf**3 / (6 * pi**2) * 9 * (spherical_jn(1, kf * r) / (kf * r))**2
    esr = quad(lambda r: 2 * pi * r * hole(r) * erfc(g * r), 1e-9, 7 / g, limit=800)[0]
    vq = -quad(lambda q: (1 - q / (2 * kf)) * np.exp(-q * q / (4 * g * g)), 0, 2 * kf,
               points=[min(g, kf)])[0] / pi
    e, v = lr_lda(kf, g)
    assert abs(e - (-3 * kf / (4 * pi) - esr)) < 1e-7 and abs(v - vq) < 1e-8
assert abs(lr_lda(2.0, 0.05)[1] - (-0.05 / SP + 0.05**2 / (2 * pi))) < 1e-9
# Fourier transform of the attenuated kernel
for q in (0.1, 0.6, 2.0):
    num = 4 * pi / q * quad(lambda r: erfc(0.3 * r) * np.sin(q * r), 0, 25, limit=400)[0]
    assert abs(num / (4 * pi / q**2 * (1 - np.exp(-q * q / 0.36))) - 1) < 1e-7
# graded cavity: reaction potential from Gauss's law
g, c = 0.3, 0.5
inv_eps = lambda s: 1 - c * (erf(g * s) - 2 * g * s / SP * np.exp(-(g * s)**2))
for r in (1e-3, 2.0, 9.0):
    f = lambda s: (inv_eps(s) - 1) / s**2
    assert abs(quad(f, r, 30)[0] + quad(f, 30, np.inf)[0] + c * erf(g * r) / r) < 1e-8
# charge coupled to a boson: exact gain P equals -DeltaW/2 for both signs
nb, om, gc = 40, 0.5, 0.15
xop = np.diag(np.sqrt(np.arange(1, nb)), 1); xop = gc * (xop + xop.T)
dW = -2 * sum(xop[m, 0]**2 / (om * m) for m in range(1, nb))
for qch in (1, -1):
    assert abs(np.linalg.eigvalsh(np.diag(om * np.arange(nb)) + qch * xop)[0] - dW / 2) < 1e-10

# ---------- ethylene ----------
rcc, rch, hch, alpha, vol = 1.33, 1.09, 117.0, 0.2, 60.0
hx, hy = rcc / 2 + rch * np.cos(np.radians(hch / 2)), rch * np.sin(np.radians(hch / 2))
atoms = [('C', (s * rcc / 2, 0, 0)) for s in (1, -1)] + \
        [('H', (s * hx, t * hy, 0)) for s in (1, -1) for t in (1, -1)]
mol = gto.M(atom=atoms, basis='6-31g*', verbose=0)
n, no = mol.nao, mol.nelectron // 2
S = mol.intor('int1e_ovlp'); h0 = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
rint, r2int = mol.intor('int1e_r'), mol.intor('int1e_r2')
sv, su = np.linalg.eigh(S); X = su / np.sqrt(sv) @ su.T
eri = ao2mo.restore(1, mol.intor('int2e', aosym='s8'), n)
Jm = eri.reshape(n * n, n * n); Kfull = eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
cache = {}
def Klr(g):
    if g not in cache:
        cache.clear()
        with mol.with_range_coulomb(g):
            t = ao2mo.restore(1, mol.intor('int2e', aosym='s8'), n)
        cache[g] = t.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    return cache[g]
grids = dft.gen_grid.Grids(mol); grids.level = 1; grids.build()
ao, wt = dft.numint.eval_ao(mol, grids.coords), grids.weights

def scf(al, be, g, C0, occ=(no, no), field=None, tol=1e-6):
    Kx = al * Kfull + (be * Klr(g) if be != 0 else 0.0)
    h = h0 if field is None else h0 + np.einsum('x,xij->ij', field, rint)
    ns = 1 if occ[0] == occ[1] else 2
    C = [C0, C0]; Fs, es = [], []
    for it in range(80):
        Co = [C[s][:, :occ[s]] for s in range(ns)]
        D = [a @ a.T for a in Co]
        rho = [np.maximum(((ao @ a)**2).sum(1), 1e-30) for a in Co]
        Dt = D[0] + D[-1]
        J = (Jm @ Dt.ravel()).reshape(n, n)
        ec, vc = libxc.eval_xc(',VWN', (rho[0], rho[-1]), spin=1, deriv=1)[:2]
        vc = np.asarray(vc[0]); vc = vc if vc.shape[1] == 2 else vc.T
        E = mol.energy_nuc() + np.sum((h + J / 2) * Dt) + wt @ (ec * (rho[0] + rho[-1]))
        F = []
        for s in range(ns):
            kf = np.cbrt(6 * pi**2 * rho[s]); el, vl = lr_lda(kf, g)
            K = (Kx @ D[s].ravel()).reshape(n, n)
            E += (2 / ns) * (wt @ (rho[s] * (-(1 - al) * 3 * kf / (4 * pi) - be * el))
                             - 0.5 * np.sum(K * D[s]))
            v = -(1 - al) * kf / pi - be * vl + vc[:, s]
            F.append(X @ (h + J - K + ao.T @ (ao * (wt * v)[:, None])) @ X)
        err = []
        for s in range(ns):
            a = np.linalg.solve(X, Co[s]); P = a @ a.T
            err.append(F[s] @ P - P @ F[s])
        err = np.ravel(err); F = np.array(F)
        if abs(err).max() < tol:
            ev, U = np.linalg.eigh(F[0])
            return E, ev, X @ U
        Fs, es = (Fs + [F])[-8:], (es + [err])[-8:]
        m = len(es); A = np.array(es); G = A @ A.T
        B = -np.ones((m + 1, m + 1)); B[:m, :m] = G / G.diagonal().min(); B[m, m] = 0
        co = np.linalg.lstsq(B, np.r_[np.zeros(m), -1.0], rcond=1e-13)[0][:m]
        Fx = np.tensordot(co, np.array(Fs), 1)
        C = [X @ np.linalg.eigh(f)[1] for f in Fx]
    raise RuntimeError('SCF not converged')

mf = dft.RKS(mol); mf.xc = '0.2*HF + 0.8*LDA, VWN'; mf.grids = grids; mf.chkfile = None
mf.kernel()
E, ev, Cg = scf(alpha, 0.0, 0.3, mf.mo_coeff)
assert abs(E - mf.e_tot) < 1e-6 and abs(ev[no - 1:no + 1] - mf.mo_energy[no - 1:no + 1]).max() < 2e-5

def levels(be, g):
    E0, ev, C = scf(alpha, be, g, Cg)
    return ev[no - 1], ev[no], scf(alpha, be, g, C, occ=(no, no - 1))[0] - E0, C
def mismatch(g):
    eH, _, ip, _ = levels(1 - alpha, g)
    return eH + ip
gam = brentq(mismatch, 0.15, 0.8, xtol=1e-4)
eHg, eLg, IPg, Cg = levels(1 - alpha, gam)
assert abs(eHg + IPg) * HA < 5e-3
# finite-field polarizability, dipole route against energy route
E0 = scf(alpha, 1 - alpha, gam, Cg, tol=1e-8)[0]; Ff = 2e-3; pol = []
for x in range(3):
    Ef, _, Cf = scf(alpha, 1 - alpha, gam, Cg, field=Ff * np.eye(3)[x], tol=1e-8)
    pol.append(-2 * np.sum((Cf[:, :no] @ Cf[:, :no].T) * rint[x]) / Ff)
    assert abs(-2 * (Ef - E0) / Ff**2 / pol[-1] - 1) < 5e-3
polA = np.mean(pol) * BOHR**3
cm = lambda a: (1 + 8 * pi * a / (3 * vol)) / (1 - 4 * pi * a / (3 * vol))
eps = cm(polA); c = 1 - 1 / eps
eHc, eLc, IPc, _ = levels(1 / eps - alpha, gam)
narrow = (eLg - eHg) - (eLc - eHc)
slopes = []
for e2 in (1.5, 3.0, 10.0):
    ev = scf(alpha, 1 / e2 - alpha, gam, Cg)[1]
    slopes.append(((eLg - eHg) - (ev[no] - ev[no - 1])) / (1 - 1 / e2))
cH, cL, Co = Cg[:, no - 1], Cg[:, no], Cg[:, :no]
kfg = np.cbrt(6 * pi**2 * np.maximum(((ao @ Co)**2).sum(1), 1e-30))
def frozen(g):
    K = (Klr(g) @ (Co @ Co.T).ravel()).reshape(n, n); v = lr_lda(kfg, g)[1]
    return cH @ K @ cH, cL @ K @ cL, wt @ ((ao @ cH)**2 * v), wt @ ((ao @ cL)**2 * v)
kH, kL, vH, vL = frozen(gam); Dfr = kH - kL + vH - vL
assert abs(narrow / (c * Dfr) - 1) < 0.10          # relaxation is a small correction
assert (max(slopes) - min(slopes)) / np.mean(slopes) < 0.05   # linear in c
assert eHc > eHg and eLc < eLg
assert abs(IPc - IPg) < 0.3 * (eHc - eHg)          # total-energy IP barely moves
# small-gamma expansion
dip = lambda a: sum(np.sum((a @ rint[x] @ Co)**2) for x in range(3))
mH, mL = cH @ r2int @ cH - dip(cH), dip(cL)
g = 0.02; a, b, _, _ = frozen(g); u = 2 * g / SP
assert abs((1 - a / u) / (2 * g * g / 3 * mH) - 1) < 0.02
assert abs((b / u) / (2 * g * g / 3 * mL) - 1) < 0.02
g = 0.004; a, b, p, q = frozen(g)
sH, sL = (a + p) * SP / g, (b + q) * SP / g
assert abs(sH - 1) < 0.03 and abs(sL + 1) < 0.03
# tail of the Fock kernel seen from the HOMO density, and decay of the semilocal part
Rfar = 30.0; dist = np.linalg.norm(grids.coords - np.array([0, 0, Rfar]), axis=1)
tail = Rfar * wt @ ((ao @ cH)**2 * (alpha + (1 / eps - alpha) * erf(gam * dist)) / dist)
assert abs(tail * eps - 1) < 0.01
far = dft.numint.eval_ao(mol, np.array([[0, 0, 15.0]]))
assert 15 * np.cbrt(6 * pi**2 * ((far @ Co)**2).sum()) / pi < 1e-2

# ---------- fcc lattice of polarizable points, lengths in units hh (half cube edge) ----------
hh = (vol / 2)**(1 / 3)
def cluster(R, polar):
    M = fft.next_fast_len(4 * R + 1, real=True); i = np.rint(np.fft.fftfreq(M) * M)
    d = np.array(np.meshgrid(i, i, i, indexing='ij')); r = np.sqrt((d**2).sum(0))
    mask = (r <= R + 1e-9) & (d.sum(0) % 2 == 0)
    ri = 1 / np.where(r > 0, r, np.inf); Ef = d * ri**3; E0 = Ef * mask
    T = {}
    for x in range(3):
        for y in range(x, 3):
            T[x, y] = T[y, x] = fft.rfftn(3 * d[x] * d[y] * ri**5 - (x == y) * ri**3)
    a = polar / hh**3; p = a * E0
    for it in range(200):
        pk = [fft.rfftn(t) for t in p]
        Ed = np.array([fft.irfftn(sum(T[x, y] * pk[y] for y in range(3)), s=r.shape)
                       for x in range(3)])
        new = a * (E0 + Ed * mask); dev = abs(new - p).max(); p = 0.1 * p + 0.9 * new
        if dev < 1e-8:
            break
    assert dev < 1e-8
    phi = ri + fft.irfftn(sum(fft.rfftn(Ef[x]) * fft.rfftn(p[x]) for x in range(3)), s=r.shape)
    return 0.5 * np.sum(p * E0), (6 * mask.sum() / (4 * pi))**(1 / 3), phi, r, mask
res = [cluster(R, polA) for R in (7, 10, 14)]
Ps, Rc = np.array([t[0] for t in res]), np.array([t[1] for t in res])
slope = np.polyfit(1 / Rc, Ps, 1)[0]
assert abs(-2 * slope / c - 1) < 0.08
_, _, phi, r, mask = res[-1]; sel = mask & (r >= 5) & (r <= 9)
A, B = np.polyfit(1 / r[sel], phi[sel], 1)
assert abs(A * eps - 1) < 0.03 and abs(B * Rc[-1] / c - 1) < 0.08
Pinf = Ps[-1] + c / (2 * Rc[-1]); Rcav = c / (2 * Pinf) * hh
K2 = HA * BOHR; Plat = Pinf / hh * K2
P2, R2 = cluster(10, polA / 2)[:2]; c2 = 1 - 1 / cm(polA / 2)
Rcav2 = c2 / (2 * (P2 + c2 / (2 * R2))) * hh
assert abs(Rcav2 / Rcav - 1) < 0.15                # Born form holds approximately
ratio = narrow * HA / (2 * Plat)
assert 0.5 < ratio < 2.0                           # same size, not an identity

out('C=C length', rcc, 'A', 2); out('C-H length', rch, 'A', 2); out('HCH angle', hch, 'deg', 0)
out('alpha', alpha, '', 2); out('rough volume per molecule', vol, 'A^3', 0)
out('e^2/(4 pi eps0)', K2, 'eV A'); out('tuned gamma', gam / BOHR, '1/A')
out('gas HOMO', eHg * HA, 'eV'); out('gas LUMO', eLg * HA, 'eV')
out('gas gap', (eLg - eHg) * HA, 'eV'); out('gas DeltaSCF IP', IPg * HA, 'eV')
for x, name in enumerate(('xx (C=C)', 'yy (in plane)', 'zz (normal)')):
    out('polarizability ' + name, pol[x] * BOHR**3, 'A^3')
out('mean polarizability', polA, 'A^3'); out('eps (Clausius-Mossotti)', eps)
out('1/eps', 1 / eps); out('c = 1-1/eps', c)
out('beta gas', 1 - alpha); out('beta crystal', 1 / eps - alpha)
out('screened HOMO', eHc * HA, 'eV'); out('screened LUMO', eLc * HA, 'eV')
out('screened gap', (eLc - eHc) * HA, 'eV')
out('HOMO shift', (eHc - eHg) * HA, 'eV'); out('LUMO shift', (eLc - eLg) * HA, 'eV')
out('SCF gap narrowing', narrow * HA, 'eV')
out('DeltaSCF IP change on screening', (IPc - IPg) * HA, 'eV')
out('kH', kH * HA, 'eV'); out('kL', kL * HA, 'eV'); out('vH', vH * HA, 'eV'); out('vL', vL * HA, 'eV')
out('gamma/sqrt(pi)', gam / SP * HA, 'eV'); out('D frozen', Dfr * HA, 'eV')
out('c*D frozen', c * Dfr * HA, 'eV'); out('c*(kH-kL), COHSEX with -c w', c * (kH - kL) * HA, 'eV')
out('c*2gamma/sqrt(pi)', c * 2 * gam / SP * HA, 'eV')
for e2, s in zip((1.5, 3.0, 10.0), slopes):
    out(f'narrowing/c at eps={e2}', s * HA, 'eV')
out('HOMO moment mH', mH * BOHR**2, 'A^2'); out('LUMO moment mL', mL * BOHR**2, 'A^2')
out(f'(kH+vH) sqrt(pi)/gamma at gamma={g / BOHR:.4f} 1/A', sH)
out('(kL+vL) sqrt(pi)/gamma, same gamma', sL)
out(f'R*kernel tail at R={Rfar * BOHR:.2f} A', tail)
out('fcc neighbour distance', hh * np.sqrt(2), 'A')
for P, R in zip(Ps, Rc):
    out(f'cluster P at Rc={R * hh:.2f} A', P / hh * K2, 'eV')
out('-2 dP/d(1/Rc) / e^2 (expect c)', -2 * slope); out('lattice 1/r coefficient (expect 1/eps)', A)
out('lattice P, infinite', Plat, 'eV'); out('lattice 2P', 2 * Plat, 'eV')
out('lattice cavity radius', Rcav, 'A')
out(f'cavity radius at eps={cm(polA / 2):.3f}', Rcav2, 'A')
out('R_eff = c/narrowing', c / narrow * BOHR, 'A'); out('sqrt(pi)/(2 gamma)', SP / (2 * gam) * BOHR, 'A')
out('SRSH narrowing / lattice 2P', ratio)
print('success')
```

Running it gives:

```
C=C length: 1.33 A
C-H length: 1.09 A
HCH angle: 117 deg
alpha: 0.20 
rough volume per molecule: 60 A^3
e^2/(4 pi eps0): 14.400 eV A
tuned gamma: 0.678 1/A
gas HOMO: -10.789 eV
gas LUMO: 2.853 eV
gas gap: 13.642 eV
gas DeltaSCF IP: 10.789 eV
polarizability xx (C=C): 4.582 A^3
polarizability yy (in plane): 3.008 A^3
polarizability zz (normal): 1.240 A^3
mean polarizability: 2.943 A^3
eps (Clausius-Mossotti): 1.776 
1/eps: 0.563 
c = 1-1/eps: 0.437 
beta gas: 0.800 
beta crystal: 0.363 
screened HOMO: -8.977 eV
screened LUMO: 1.460 eV
screened gap: 10.436 eV
HOMO shift: 1.812 eV
LUMO shift: -1.393 eV
SCF gap narrowing: 3.205 eV
DeltaSCF IP change on screening: -0.075 eV
kH: 8.580 eV
kL: 1.116 eV
vH: -4.486 eV
vL: -4.336 eV
gamma/sqrt(pi): 5.505 eV
D frozen: 7.314 eV
c*D frozen: 3.195 eV
c*(kH-kL), COHSEX with -c w: 3.261 eV
c*2gamma/sqrt(pi): 4.810 eV
narrowing/c at eps=1.5: 7.336 eV
narrowing/c at eps=3.0: 7.337 eV
narrowing/c at eps=10.0: 7.337 eV
HOMO moment mH: 1.170 A^2
LUMO moment mL: 0.693 A^2
(kH+vH) sqrt(pi)/gamma at gamma=0.0076 1/A: 1.002 
(kL+vL) sqrt(pi)/gamma, same gamma: -0.997 
R*kernel tail at R=15.88 A: 0.564 
fcc neighbour distance: 4.394 A
cluster P at Rc=21.39 A: 0.907 eV
cluster P at Rc=31.21 A: 0.953 eV
cluster P at Rc=43.57 A: 0.981 eV
-2 dP/d(1/Rc) / e^2 (expect c): 0.432 
lattice 1/r coefficient (expect 1/eps): 0.563 
lattice P, infinite: 1.054 eV
lattice 2P: 2.107 eV
lattice cavity radius: 2.986 A
cavity radius at eps=1.344: 3.027 A
R_eff = c/narrowing: 1.963 A
sqrt(pi)/(2 gamma): 1.308 A
SRSH narrowing / lattice 2P: 1.521 
success
```
